# Like-spin dipolar relaxation in the rotating frame and its T1rho minimum: a numerical check

```python
"""Like-spin dipolar relaxation in the rotating frame.

Result under test, for two spins 1/2 locked on resonance:
  1/T1rho = (3/20) wD^2 [3 J(2 w1) + 5 J(w0) + 2 J(2 w0)],
  J(w) = tau/(1 + w^2 tau^2),  wD = mu0 gamma^2 hbar/(4 pi r^3),
with its minimum in tau near 2 w1 tau = 1.
w0: Larmor frequency, w1: lock strength, tau: correlation time (rad/s, s).
The independent road is a stochastic Liouville equation in which the pair
axis jumps to random orientations at rate 1/tau; no perturbation theory.
Its T1rho is the area under the normalized decay of the locked moment.
"""
from math import factorial, pi, sqrt
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import lpmv

# Spin operators of the pair
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one2 = np.eye(2)
first = [np.kron(s, one2) for s in (sx, sy, sz)]
second = [np.kron(one2, s) for s in (sx, sy, sz)]
Fx = first[0] + second[0]
scalar = sum(a @ b for a, b in zip(first, second))


def commutator_matrix(a):
    return np.kron(a, np.eye(4)) - np.kron(np.eye(4), a.T)


class JumpModel:
    """Liouville equation in even spherical harmonics up to lmax."""

    def __init__(self, lmax):
        labels = [(l, m) for l in range(0, lmax + 1, 2)
                  for m in range(-l, l + 1)]
        c, wc = np.polynomial.legendre.leggauss(lmax + 3)
        nphi = 2 * lmax + 4
        phi = 2 * pi * np.arange(nphi) / nphi
        cc, pp = np.meshgrid(c, phi, indexing="ij")
        weight = np.repeat(wc / 2 / nphi, nphi)
        cc, pp = cc.ravel(), pp.ravel()
        st = np.sqrt(1 - cc**2)
        axis = [st * np.cos(pp), st * np.sin(pp), cc]
        Y = np.array([
            sqrt((2*l + 1) * factorial(l - abs(m)) / factorial(l + abs(m)))
            * lpmv(abs(m), l, cc) * np.exp(1j * m * pp) for l, m in labels])
        size = len(labels)
        self.dipolar = np.zeros((16 * size, 16 * size), complex)
        for a in range(3):
            for b in range(3):
                f = float(a == b) - 3 * axis[a] * axis[b]
                angular = (Y.conj() * (weight * f)) @ Y.T
                self.dipolar += np.kron(
                    angular, commutator_matrix(first[a] @ second[b]))
        self.lock = np.kron(np.eye(size), commutator_matrix(Fx))
        self.m = np.repeat([m for l, m in labels], 16)
        self.decay = np.repeat([float(l > 0) for l, m in labels], 16)
        # The conserved identity and I1.I2 are damped to allow inversion;
        # both are orthogonal to Fx and decoupled from it.
        self.conserved = np.zeros_like(self.dipolar)
        for op in (np.eye(4, dtype=complex), scalar):
            v = op.ravel() / np.linalg.norm(op)
            self.conserved[:16, :16] += np.outer(v, v.conj())
        self.q = np.zeros(16 * size, complex)
        self.q[:16] = Fx.ravel()

    def time(self, w0t, w1t, wdt):
        """T1rho/tau for the products of frequencies with tau."""
        gen = -1j * (w1t * self.lock + wdt * self.dipolar) - self.conserved
        idx = np.arange(len(self.q))
        gen[idx, idx] -= 1j * w0t * self.m + self.decay
        area = -np.vdot(self.q, np.linalg.solve(gen, self.q))
        return (area / np.vdot(self.q, self.q)).real


def j(u):
    return 1 / (1 + u * u)


def formula_time(w0t, w1t, wdt):
    return 1 / (0.15 * wdt**2 * (3*j(2*w1t) + 5*j(w0t) + 2*j(2*w0t)))


small, medium, large = JumpModel(4), JumpModel(6), JumpModel(8)

# Weights of the laboratory tensors on eigenoperators of the lock
plus = [s[0] + 1j * s[1] for s in (first, second)]
tensors = [(3 * first[2] @ second[2] - scalar) / sqrt(6),
           -(plus[0] @ second[2] + first[2] @ plus[1]) / 2,
           plus[0] @ plus[1] / 2]
lam, vec = np.linalg.eigh(Fx)
order = np.rint(lam[:, None] - lam[None, :]).astype(int)
expected = [{0: 1/4, 1: 0, 2: 3/8}, {0: 0, 1: 1/4, 2: 1/4},
            {0: 3/8, 1: 1/4, 2: 1/16}]
weight_sums = []
for m, T in enumerate(tensors):
    power = abs(vec.conj().T @ T @ vec)**2
    norm = np.trace(T.conj().T @ T).real
    assert abs(norm - 0.25) < 1e-12
    total = 0.0
    for k in range(-2, 3):
        w = power[order == k].sum() / norm
        assert abs(w - expected[m][abs(k)]) < 1e-12
        total += k * k * w
    weight_sums.append(total)
assert abs(np.trace(Fx @ Fx).real - 2) < 1e-12
assert np.allclose(weight_sums, [3, 2.5, 1])

# Coefficients recovered from the Liouville equation
rows, rates = [], []
for w0t in (0.3, 0.7, 1.5, 4.0, 30.0, 100.0, 300.0):
    w1t, wdt = 0.003 * w0t, 0.001
    rows.append([j(2 * w1t), j(w0t), j(2 * w0t)])
    rates.append(1 / small.time(w0t, w1t, wdt) / (0.15 * wdt**2))
coef = np.linalg.lstsq(np.array(rows), np.array(rates), rcond=None)[0]
assert np.allclose(coef, [3, 5, 2], atol=5e-3), coef

# Sidebands when the lock is not small compared with the Larmor frequency
a, b, d = 1.0, 0.3, 0.01
side = 3 * j(2 * b)
for s in (1, -1):
    side += 2*j(a + 2*s*b) + 0.5*j(a + s*b)
    side += 0.5*j(2*a + 2*s*b) + 0.5*j(2*a + s*b)
side_liouville = 1 / small.time(a, b, d) / (0.15 * d * d)
side_simple = 3*j(2*b) + 5*j(a) + 2*j(2*a)
assert abs(side_liouville / side - 1) < 1e-3


# Position and uniqueness of the minimum of the formula
def bracket(x, e):
    u = x / (2 * e)
    return x * (3*j(x) + 5*j(u) + 2*j(2*u))


for e in (0.07, 0.01, 1.25e-4):
    slope = np.diff(bracket(np.logspace(-5, 3, 4001), e))
    assert np.count_nonzero(slope[1:] * slope[:-1] < 0) == 1
e_test = 0.005
root = mp.findroot(
    lambda x: mp.diff(lambda y: bracket(y, mp.mpf(e_test)), x), 1)
shift = float(root - 1)
shift_law = -44 / 3 * e_test**2
assert abs(shift / shift_law - 1) < 0.02

# Leading correction beyond second order in the jump model
excess = medium.time(4000, 0.5, 0.05) - formula_time(4000, 0.5, 0.05)
assert abs(excess - 8 / 7) < 0.02, excess

# Proton pair
r = 0.200e-9
f0, f1, f1_low = 400e6, 50e3, 5e3
gamma = const.physical_constants["proton gyromag. ratio"][0]
wD = const.mu_0 * gamma**2 * const.hbar / (4 * pi * r**3)
w0, w1, w1_low = (2 * pi * f for f in (f0, f1, f1_low))


def formula_T(tau, lock):
    return tau * formula_time(w0 * tau, lock * tau, wD * tau)


def jump_T(tau, lock, model):
    return tau * model.time(w0 * tau, lock * tau, wD * tau)


def find_minimum(lock, function):
    res = minimize_scalar(lambda x: function(x / (2 * lock)),
                          bounds=(0.2, 1.8), method="bounded",
                          options={"xatol": 1e-5})
    return res.x, res.fun


x_formula, T_formula = find_minimum(w1, lambda t: formula_T(t, w1))
x_jump, T_jump = find_minimum(w1, lambda t: jump_T(t, w1, medium))
x_low, T_low = find_minimum(w1_low, lambda t: jump_T(t, w1_low, large))
x_law = (1 + 9 / 70 * (wD / w1)**2)**-0.5
R_law = 9 / 80 * wD**2 / w1
assert abs(x_formula - 1) < 1e-4
assert abs(R_law * T_formula - 1) < 1e-4
assert abs(x_jump - x_law) < 1e-3
assert abs(T_jump / T_formula - 1) < 0.02
tau_low = x_low / (2 * w1_low)
assert abs(jump_T(tau_low, w1_low, medium) / T_low - 1) < 0.01
tau_mid = 1 / (2 * w1_low)
low_formula = formula_T(tau_mid, w1_low)
low_jump = jump_T(tau_mid, w1_low, large)
assert abs(low_jump/low_formula - 1) > 3 * abs(T_jump/T_formula - 1)
assert abs(x_low - 1) > 5 * abs(x_jump - 1)

print("Sums of k^2 times weight, |m| = 0, 1, 2:",
      " ".join(f"{v:.4f}" for v in weight_sums))
print("Coefficients from Liouville equation:",
      " ".join(f"{v:.4f}" for v in coef))
print(f"Sideband test: w0 tau = {a}, w1 tau = {b}, wD tau = {d}")
print(f"  bracket/tau, Liouville equation: {side_liouville:.4f}")
print(f"  bracket/tau, sideband formula:   {side:.4f}")
print(f"  bracket/tau, 3-5-2 formula:      {side_simple:.4f}")
print(f"Shift of x_min at w1/w0 = {e_test}: {shift:.3e}")
print(f"  from -(44/3)(w1/w0)^2:          {shift_law:.3e}")
print(f"Jump model, (T - T_Redfield)/tau: {excess:.4f}")
print(f"  predicted 8/7:                  {8/7:.4f}")
print(f"Pair distance r: {r*1e9:.3f} nm")
print(f"Proton gamma: {gamma:.5e} rad/(s T)")
print(f"w0/2pi: {f0/1e6:.1f} MHz;  w1/2pi: {f1/1e3:.1f} kHz")
print(f"wD: {wD:.4e} rad/s;  wD/2pi: {wD/2/pi/1e3:.3f} kHz")
print(f"w0: {w0:.4e} rad/s;  w1: {w1:.4e} rad/s")
print(f"w1/w0: {w1/w0:.3e};  wD/w1: {wD/w1:.4f}")
print(f"Shift of x_min from w1/w0: {-44/3*(w1/w0)**2:.2e}")
print(f"tau at 2 w1 tau = 1: {1/(2*w1)*1e6:.4f} microseconds")
print(f"Rate at minimum, (9/80) wD^2/w1: {R_law:.1f} 1/s")
print(f"T1rho at minimum, formula: {T_formula*1e3:.4f} ms")
print(f"T1rho at minimum, jump model: {T_jump*1e3:.4f} ms")
print(f"x_min, jump model: {x_jump:.4f};  predicted: {x_law:.4f}")
print("Table at 50 kHz: x, tau (us), T formula (ms), T jump (ms)")
for x in (0.01, 0.1, 1.0, 10.0):
    tau = x / (2 * w1)
    tf, tj = formula_T(tau, w1), jump_T(tau, w1, large)
    assert abs(tj / tf - 1) < 0.02
    print(f"  {x:5.2f} {tau*1e6:9.4f} {tf*1e3:10.4f} {tj*1e3:10.4f}")
print(f"Weak lock w1/2pi: {f1_low/1e3:.1f} kHz; wD/w1: {wD/w1_low:.3f}")
print(f"  tau at x = 1: {tau_mid*1e6:.3f} microseconds")
print(f"  T1rho at x = 1, formula: {low_formula*1e3:.4f} ms")
print(f"  T1rho at x = 1, jump model: {low_jump*1e3:.4f} ms")
print(f"  x_min, jump model (third digit not converged): {x_low:.3f}")
print(f"  T1rho at that minimum: {T_low*1e3:.4f} ms")
print("every check passed")
```

It prints:

```
Sums of k^2 times weight, |m| = 0, 1, 2: 3.0000 2.5000 1.0000
Coefficients from Liouville equation: 3.0000 5.0001 1.9998
Sideband test: w0 tau = 1.0, w1 tau = 0.3, wD tau = 0.01
  bracket/tau, Liouville equation: 5.4545
  bracket/tau, sideband formula:   5.4546
  bracket/tau, 3-5-2 formula:      5.1059
Shift of x_min at w1/w0 = 0.005: -3.666e-04
  from -(44/3)(w1/w0)^2:          -3.667e-04
Jump model, (T - T_Redfield)/tau: 1.1419
  predicted 8/7:                  1.1429
Pair distance r: 0.200 nm
Proton gamma: 2.67522e+08 rad/(s T)
w0/2pi: 400.0 MHz;  w1/2pi: 50.0 kHz
wD: 9.4342e+04 rad/s;  wD/2pi: 15.015 kHz
w0: 2.5133e+09 rad/s;  w1: 3.1416e+05 rad/s
w1/w0: 1.250e-04;  wD/w1: 0.3003
Shift of x_min from w1/w0: -2.29e-07
tau at 2 w1 tau = 1: 1.5915 microseconds
Rate at minimum, (9/80) wD^2/w1: 3187.2 1/s
T1rho at minimum, formula: 0.3138 ms
T1rho at minimum, jump model: 0.3156 ms
x_min, jump model: 0.9943;  predicted: 0.9943
Table at 50 kHz: x, tau (us), T formula (ms), T jump (ms)
   0.01    0.0159    15.6712    15.6712
   0.10    0.1592     1.5844     1.5846
   1.00    1.5915     0.3138     0.3156
  10.00   15.9155     1.5844     1.6024
Weak lock w1/2pi: 5.0 kHz; wD/w1: 3.003
  tau at x = 1: 15.915 microseconds
  T1rho at x = 1, formula: 0.0314 ms
  T1rho at x = 1, jump model: 0.0435 ms
  x_min, jump model (third digit not converged): 0.795
  T1rho at that minimum: 0.0425 ms
every check passed
```
